# Inverting the Paschen relation with the two real Lambert W branches: verification in Python

```python
"""
Result under test: with Townsend ionization alpha = A p exp(-B p/E), a uniform
field E = V/d and a constant secondary yield gamma, the breakdown condition
    A x exp(-B x/V) = L,   x = p d,   L = ln(1 + 1/gamma)
has exactly two solutions for each V above V_min = e B L/A:
    x_k = -(V/B) W_k(-V_min/(e V)),  k = 0 (low pd) and k = -1 (high pd),
where W_k are the two real branches of the Lambert W function.
Units: V in volt, p in Torr, d in cm, A in 1/(cm Torr), B in V/(cm Torr).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw, jn_zeros

# Rough typical argon parameters and chosen example values
A, B, gamma = 12.0, 180.0, 0.01
gap, voltage = 0.5, 225.0
fit_low, fit_high = 100.0, 600.0      # rough range of the fit, V/(cm Torr)
L = np.log(1 + 1 / gamma)
x_min, V_min = np.e * L / A, np.e * B * L / A


def lambert_products(V, a=A, b=B, loss=L):
    """Low and high pd from the derived formula."""
    z = -b * loss / (a * V)
    return np.array([-(V / b) * lambertw(z, k).real for k in (0, -1)])


def scan_roots(func, low, high, count=20001):
    """All sign-changing roots of func on a logarithmic grid."""
    grid = np.geomspace(low, high, count)
    values = func(grid)
    places = np.where(values[:-1] * values[1:] < 0)[0]
    return np.array([brentq(func, grid[i], grid[i + 1], xtol=1e-14,
                            rtol=1e-14) for i in places])


def condition_roots(V, a=A, b=B, loss=L):
    """Roots of the breakdown condition itself, without Lambert W."""
    return scan_roots(lambda x: np.log(a * x / loss) - b * x / V,
                      1e-3 * loss / a, 1e4 * loss / a)


def feedback(x, V, d):
    """New cathode electrons per cathode electron, by integrated growth."""
    p = x / d
    alpha = A * p * np.exp(-B * p * d / V)
    sol = solve_ivp(lambda z, n: alpha * n, (0, d), [1.0],
                    rtol=1e-10, atol=1e-12)
    return gamma * (sol.y[0, -1] - 1)


# Minimum of the Paschen curve by direct minimization
best = minimize_scalar(lambda x: B * x / np.log(A * x / L),
                       bounds=(1.05 * L / A, 20 * L / A), method="bounded",
                       options={"xatol": 1e-10})
assert abs(best.x / x_min - 1) < 1e-5
assert abs(best.fun / V_min - 1) < 1e-10

# Number and position of roots, for several gases and voltages
for a, b, g in [(A, B, gamma), (15.0, 365.0, 0.02), (3.0, 34.0, 0.2)]:
    loss = np.log(1 + 1 / g)
    floor = np.e * b * loss / a
    for ratio in (0.5, 0.99, 0.9999):
        assert len(condition_roots(ratio * floor, a, b, loss)) == 0
        assert abs(lambertw(-1 / (np.e * ratio), 0).imag) > 1e-3
    for ratio in (1.0001, 1.01, 1.2, 3.0, 50.0):
        found = condition_roots(ratio * floor, a, b, loss)
        assert len(found) == 2
        assert np.allclose(found, lambert_products(ratio * floor, a, b, loss),
                           rtol=1e-9)
        assert found[0] < np.e * loss / a < found[1]
        assert found[0] < ratio * floor / b < found[1]
        log_mean = (found[1] - found[0]) / np.log(found[1] / found[0])
        assert abs(b * log_mean / (ratio * floor) - 1) < 1e-9

# Avalanche feedback at, between and outside the two products
x_pair = lambert_products(voltage)
for d in (0.05, gap, 5.0):
    for x in x_pair:
        assert abs(feedback(x, voltage, d) - 1) < 1e-6
x_peak = voltage / B
feed_mid = feedback(x_peak, voltage, gap)
feed_low = feedback(x_pair[0] / 2, voltage, gap)
feed_high = feedback(2 * x_pair[1], voltage, gap)
assert feed_low < 1 < feed_mid and feed_high < 1
for x in np.linspace(x_pair[0], x_pair[1], 12)[1:-1]:
    assert 1 < feedback(x, voltage, gap) <= feed_mid * (1 + 1e-7)
peak_growth = np.log(1 + feed_mid / gamma)
assert abs(peak_growth - L * voltage / V_min) < 1e-7

# Sensitivities from finite differences of directly found roots
W_pair = np.array([lambertw(-V_min / (np.e * voltage), k).real
                   for k in (0, -1)])
step = 1e-4
slope_V = (np.log(condition_roots(voltage * np.exp(step)))
           - np.log(condition_roots(voltage * np.exp(-step)))) / (2 * step)
slope_L = (np.log(condition_roots(voltage, loss=L * np.exp(step)))
           - np.log(condition_roots(voltage, loss=L * np.exp(-step)))) / (2 * step)
assert np.allclose(slope_V, W_pair / (1 + W_pair), rtol=1e-5)
assert np.allclose(slope_L, 1 / (1 + W_pair), rtol=1e-5)


def bracketed_roots(V):
    """Two roots from brackets split at the minimum (for extreme voltages)."""
    func = lambda x: np.log(A * x / L) - B * x / V
    return [brentq(func, lo, hi, xtol=1e-14, rtol=1e-14)
            for lo, hi in ((L / A, x_min), (x_min, 100 * V / B))]


# Limits close to the minimum and at high voltage
delta = 1e-6
near = np.array(bracketed_roots(V_min * (1 + delta))) / x_min - 1
assert np.allclose(near / np.sqrt(2 * delta), [-1, 1], atol=3e-3)
V_far = 1e4 * V_min
far_low = bracketed_roots(V_far)[0]
assert abs((far_low * A / L - 1) / (B * L / (A * V_far)) - 1) < 1e-3
errors = []
for ratio in (1e2, 1e4, 1e6):
    V_far = ratio * V_min
    ell = np.log(A * V_far / (B * L))
    errors.append(abs((V_far / B) * (ell + np.log(ell))
                      / bracketed_roots(V_far)[1] - 1))
assert errors[0] > errors[1] > errors[2] and errors[2] < 0.02

# Made-up yield rising steeply with s = E/p: more than two products appear.
# Each s gives x = L(s)/(A exp(-B/s)) and V = s x.
g_low, g_high, s_mid, power, V_case = 0.001, 0.3, 500.0, 20, 300.0


def voltage_of_s(s, varying):
    g = g_low + varying * (g_high - g_low) / (1 + (s_mid / s) ** power)
    return s * np.log(1 + 1 / g) / (A * np.exp(-B / s))


s_many = scan_roots(lambda s: voltage_of_s(s, 1) - V_case, 50, 1e4)
s_two = scan_roots(lambda s: voltage_of_s(s, 0) - V_case, 50, 1e4)
assert len(s_many) == 4 and len(s_two) == 2
x_many = np.sort(V_case / s_many)
assert np.min(np.diff(x_many)) > 1e-3

# Neglected effect: distance travelled before an electron can ionize
V_ion = 16.0                          # rough argon ionization threshold, V


def delayed_roots(V):
    return scan_roots(lambda x: A * x * (1 - V_ion / V) * np.exp(-B * x / V)
                      - L, 1e-2, 1e2)


x_delay = delayed_roots(voltage)
assert np.allclose(x_delay, lambert_products(
    voltage, loss=L / (1 - V_ion / voltage)), rtol=1e-9)
assert len(delayed_roots(V_min + V_ion + 0.1)) == 2
assert len(delayed_roots(V_min + V_ion - 0.1)) == 0

# Neglected effect: other fit, alpha/p = C exp(-D sqrt(p/E)), rough argon values
C, D = 29.0, 27.0
x_other = scan_roots(lambda x: C * x * np.exp(-D * np.sqrt(x / voltage)) - L,
                     1e-2, 1e3)
arg_other = -(D / 2) * np.sqrt(L / (C * voltage))
formula_other = [4 * voltage / D**2 * lambertw(arg_other, k).real ** 2
                 for k in (0, -1)]
assert len(x_other) == 2 and np.allclose(x_other, formula_other, rtol=1e-9)

# Neglected effects: secondary yield, gas temperature, diffusion, field emission
x_half = lambert_products(voltage, loss=np.log(1 + 2 / gamma))
x_double = lambert_products(voltage, loss=np.log(1 + 1 / (2 * gamma)))
assert np.allclose(x_half, condition_roots(voltage, loss=np.log(1 + 2 / gamma)))
T_ref, T_hot = 293.0, 400.0
pressures = x_pair / gap
field = voltage / gap
reduced_fields = voltage / x_pair
assert np.all((reduced_fields > fit_low) & (reduced_fields < fit_high))
radius, char_energy = 5.0, 5.0        # cm; rough D_T/mobility in V
alpha_onset = L / gap
side_loss = char_energy / field * (jn_zeros(0, 1)[0] / radius) ** 2
work_function, enhancement = 4.5, 100.0   # eV; rough surface field factor
tunnel_exponent = (4 * np.sqrt(2 * const.m_e)
                   * (work_function * const.e) ** 1.5
                   / (3 * const.e * const.hbar * enhancement * field * 100))
assert side_loss / alpha_onset < 0.01 and tunnel_exponent > 100


def show(label, pair, unit, digits=4):
    print(f"{label}: low {pair[0]:.{digits}f}, high {pair[1]:.{digits}f} {unit}")


print(f"A = {A:g} /(cm Torr), B = {B:g} V/(cm Torr), gamma = {gamma:g}")
print(f"gap = {gap:g} cm, voltage = {voltage:g} V")
print(f"L = ln(1+1/gamma) = {L:.4f}")
print(f"L/A (left asymptote) = {L / A:.4f} Torr cm")
print(f"x_min = {x_min:.4f} Torr cm, V_min = {V_min:.2f} V")
print(f"V/V_min = {voltage / V_min:.4f}")
print(f"Lambert argument = {-V_min / (np.e * voltage):.5f}")
print(f"W_0 = {W_pair[0]:.5f}, W_-1 = {W_pair[1]:.5f}")
show("pd", x_pair, "Torr cm")
show("pressure", pressures, "Torr", 3)
show("pressure", pressures * const.torr, "Pa", 1)
show("E/p", reduced_fields, "V/(cm Torr)", 1)
print(f"rough fit range {fit_low:g} to {fit_high:g} V/(cm Torr)")
print(f"logarithmic mean of pd = "
      f"{(x_pair[1] - x_pair[0]) / np.log(x_pair[1] / x_pair[0]):.4f} Torr cm")
print(f"pd of strongest growth V/B = {x_peak:.4f} Torr cm")
print(f"alpha d there = {peak_growth:.4f}, feedback = {feed_mid:.3f}")
print(f"feedback at half the low pd = {feed_low:.4f}")
print(f"feedback at twice the high pd = {feed_high:.4f}")
show("dln(pd)/dlnV", slope_V, "(no unit)", 3)
show("dln(pd)/dlnL", slope_L, "(no unit)", 3)
print("table: V (V), W_0, W_-1, low pd, high pd (Torr cm), E/p low, high pd")
for V in (190.0, 225.0, 300.0, 500.0, 1000.0):
    low, high = lambert_products(V)
    print(f"{V:6.0f} {-B * low / V:9.5f} {-B * high / V:9.5f} "
          f"{low:8.4f} {high:8.4f} {V / low:8.1f} {V / high:7.1f}")
print("neglected effects at the example voltage:")
show("pd, gamma halved", x_half, "Torr cm")
show("pd, gamma doubled", x_double, "Torr cm")
print(f"V_min, gamma halved = {np.e * B * np.log(1 + 2 / gamma) / A:.2f} V")
print(f"ionization threshold {V_ion:g} V, V_ion/V = {V_ion / voltage:.4f}")
show("pd, ionization delay", x_delay, "Torr cm")
print(f"threshold voltage with delay = {V_min + V_ion:.2f} V")
print(f"other fit: C = {C:g} /(cm Torr), D = {D:g} (V/(cm Torr))^0.5")
show("pd, other fit", x_other, "Torr cm")
print(f"V_min, other fit = {np.e**2 * D**2 * L / (4 * C):.2f} V")
show(f"pressure at {T_hot:g} K, not {T_ref:g} K",
     pressures * T_hot / T_ref, "Torr", 3)
print(f"field = {field:.0f} V/cm, alpha at onset = {alpha_onset:.3f} /cm")
print(f"radius {radius:g} cm, D_T/mobility {char_energy:g} V")
print(f"diffusion loss = {side_loss:.5f} /cm, "
      f"share of alpha = {side_loss / alpha_onset:.2e}")
print(f"work function {work_function:g} eV, field factor {enhancement:g}")
print(f"field-emission exponent = -{tunnel_exponent:.0f}")
print(f"made-up gamma(E/p): {g_low:g} to {g_high:g}, "
      f"middle {s_mid:g} V/(cm Torr), power {power}")
print(f"at {V_case:g} V: {len(x_many)} products (Torr cm): "
      + ", ".join(f"{x:.4f}" for x in x_many))
print(f"same voltage, constant gamma {g_low:g}: {len(s_two)} products")
print("done: every assertion held")
```

Output:

```
A = 12 /(cm Torr), B = 180 V/(cm Torr), gamma = 0.01
gap = 0.5 cm, voltage = 225 V
L = ln(1+1/gamma) = 4.6151
L/A (left asymptote) = 0.3846 Torr cm
x_min = 1.0454 Torr cm, V_min = 188.18 V
V/V_min = 1.1957
Lambert argument = -0.30767
W_0 = -0.51487, W_-1 = -1.72247
pd: low 0.6436, high 2.1531 Torr cm
pressure: low 1.287, high 4.306 Torr
pressure: low 171.6, high 574.1 Pa
E/p: low 349.6, high 104.5 V/(cm Torr)
rough fit range 100 to 600 V/(cm Torr)
logarithmic mean of pd = 1.2500 Torr cm
pd of strongest growth V/B = 1.2500 Torr cm
alpha d there = 5.5182, feedback = 2.482
feedback at half the low pd = 0.1879
feedback at twice the high pd = 0.0420
dln(pd)/dlnV: low -1.061, high 2.384 (no unit)
dln(pd)/dlnL: low 2.061, high -1.384 (no unit)
table: V (V), W_0, W_-1, low pd, high pd (Torr cm), E/p low, high pd
   190  -0.86753  -1.14532   0.9157   1.2089    207.5   157.2
   225  -0.51487  -1.72247   0.6436   2.1531    349.6   104.5
   300  -0.31675  -2.29877   0.5279   3.8313    568.3    78.3
   500  -0.16296  -3.11272   0.4527   8.6464   1104.6    57.8
  1000  -0.07459  -4.07532   0.4144  22.6406   2413.3    44.2
neglected effects at the example voltage:
pd, gamma halved: low 0.9300, high 1.6362 Torr cm
pd, gamma doubled: low 0.4817, high 2.5790 Torr cm
V_min, gamma halved = 216.24 V
ionization threshold 16 V, V_ion/V = 0.0711
pd, ionization delay: low 0.7612, high 1.9133 Torr cm
threshold voltage with delay = 204.18 V
other fit: C = 29 /(cm Torr), D = 27 (V/(cm Torr))^0.5
pd, other fit: low 0.7808, high 1.8896 Torr cm
V_min, other fit = 214.31 V
pressure at 400 K, not 293 K: low 1.757, high 5.879 Torr
field = 450 V/cm, alpha at onset = 9.230 /cm
radius 5 cm, D_T/mobility 5 V
diffusion loss = 0.00257 /cm, share of alpha = 2.78e-04
work function 4.5 eV, field factor 100
field-emission exponent = -14491
made-up gamma(E/p): 0.001 to 0.3, middle 500 V/(cm Torr), power 20
at 300 V: 4 products (Torr cm): 0.1323, 0.7713, 1.1427, 2.3299
same voltage, constant gamma 0.001: 2 products
done: every assertion held
```
